# Landau energy minimization for coherent ferroelectric films of any orientation: test program

```python
"""Landau energy of a coherent ferroelectric film of arbitrary orientation.

Result under test: with in-plane strain u fixed and zero traction on the surface,
    F(P) = L(R^T P) + (1/2) d^T K d,   d = u - Q_I[PP],   K = inverse(S_II).
P: polarization in film axes (C/m^2); R: rows are film axes in crystal components;
L: stress-free Landau energy; S, Q: rotated compliance and electrostriction;
I: in-plane components 11, 22, 12. Symmetric tensors are six-vectors in the
orthonormal order 11, 22, 33, sqrt2*23, sqrt2*13, sqrt2*12.
Internal units: GPa (= GJ/m^3) for energy density and stress, C/m^2 for P.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import minimize, brentq
from scipy.spatial.transform import Rotation

# Rounded, rough model parameters in the lead-titanate regime
CURIE_SLOPE, CURIE_T = 3.8e-4, 750.0
A11, A12, A111, A112, A123 = -0.07, 0.75, 0.26, 0.60, -3.0
S11, S12, S44 = 0.008, -0.0025, 0.009
Q11, Q12, Q44 = 0.09, -0.025, 0.07
TEMPERATURE, HOT = 300.0, 400.0
MISFIT = -0.005
THICKNESS, SCREENING_LENGTH, BURGERS = 10e-9, 0.02e-9, 0.4e-9
IN_PLANE = [0, 1, 5]


def alpha1(temperature):
    return CURIE_SLOPE * (temperature - CURIE_T)


A1 = alpha1(TEMPERATURE)

# Orthonormal basis of symmetric tensors
BASIS = np.zeros((6, 3, 3))
for k, (i, j) in enumerate([(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]):
    BASIS[k, i, j] = BASIS[k, j, i] = 1.0 if i == j else np.sqrt(0.5)


def cubic_matrix(m11, m12, m44):
    """Cubic compliance or electrostriction from engineering-shear constants."""
    m = np.diag([m11 - m12] * 3 + [m44 / 2] * 3)
    m[:3, :3] += m12
    return m


S_CRYSTAL = cubic_matrix(S11, S12, S44)
Q_CRYSTAL = cubic_matrix(Q11, Q12, Q44)


def rotation6(R):
    turned = np.einsum('ik,bkl,jl->bij', R, BASIS, R)
    return np.einsum('aij,bij->ab', BASIS, turned)


def dyad(P):
    """Six-vector of the product P_i P_j, for one or many P."""
    x, y, z = P[..., 0], P[..., 1], P[..., 2]
    r = np.sqrt(2.0)
    return np.stack([x*x, y*y, z*z, r*y*z, r*x*z, r*x*y], axis=-1)


def quartic(p):
    x = p**2
    s1, s2 = x.sum(-1), (x**2).sum(-1)
    return A11 * s2 + A12 * (s1**2 - s2) / 2


def sextic(p):
    x = p**2
    s1, s2, s3 = x.sum(-1), (x**2).sum(-1), (x**3).sum(-1)
    return A111 * s3 + A112 * (s1 * s2 - s3) + A123 * x.prod(-1)


def landau(p, a1):
    return a1 * (p**2).sum(-1) + quartic(p) + sextic(p)


def landau_gradient(p, a1):
    x = p**2
    s1, s2 = x.sum(), (x**2).sum()
    others = np.roll(x, 1) * np.roll(x, 2)
    slope = (a1 + 2*A11*x + A12*(s1 - x) + 3*A111*x**2
             + A112*(s2 + 2*x*s1 - 3*x**2) + A123*others)
    return 2 * p * slope


# Nearly uniform directions on the upper hemisphere (F is even in P)
COUNT = 8000
height = (np.arange(COUNT) + 0.5) / COUNT
angle = np.arange(COUNT) * np.pi * (3 - np.sqrt(5))
ring = np.sqrt(1 - height**2)
DIRECTIONS = np.column_stack([ring*np.cos(angle), ring*np.sin(angle), height])


def search(c2, c4, c6, energy, gradient, tries):
    """Closed radial minimum on each ray, then local descent from separate rays."""
    disc = c4**2 - 3 * c2 * c6
    r = (-c4 + np.sqrt(np.maximum(disc, 0))) / (3 * c6)
    r = np.where(disc > 0, np.maximum(r, 0), 0)
    depth = c2*r + c4*r**2 + c6*r**3
    r = np.where(depth < 0, r, 0)
    depth = np.minimum(depth, 0)
    free = np.ones(COUNT, bool)
    found = []
    for _ in range(tries):
        if not free.any():
            break
        best = np.argmin(np.where(free, depth, np.inf))
        free &= np.abs(DIRECTIONS @ DIRECTIONS[best]) < np.cos(np.radians(15))
        start = DIRECTIONS[best] * np.sqrt(r[best])
        fit = minimize(energy, start, jac=gradient, method='BFGS',
                       options={'gtol': 1e-10})
        found.append((float(fit.fun), fit.x))
    found.sort(key=lambda item: item[0])
    return found


class Film:
    def __init__(self, R, strain, a1=A1, screening=0.0, fixed=IN_PLANE):
        self.R, self.u, self.a1, self.screening = R, np.array(strain), a1, screening
        N = rotation6(R)
        self.S, self.Q = N @ S_CRYSTAL @ N.T, N @ Q_CRYSTAL @ N.T
        C = np.linalg.inv(self.S)
        n = len(fixed)
        A = np.eye(6)[fixed]
        matrix = np.block([[C, -A.T], [A, np.zeros((n, n))]])
        right = np.block([[np.zeros((6, n)), C @ self.Q],
                          [np.eye(n), np.zeros((n, 6))]])
        answer = np.linalg.solve(matrix, right)
        self.strain_u, self.strain_P = answer[:6, :n], answer[:6, n:]
        self.K, self.stress_P = answer[6:, :n], answer[6:, n:]
        self.QI = self.Q[fixed]
        self.S_block = self.S[np.ix_(fixed, fixed)]

    def stress(self, P):
        return self.K @ (self.u - self.QI @ dyad(P))

    def full_strain(self, P):
        vector = self.strain_u @ self.u + self.strain_P @ dyad(P)
        return np.einsum('a,aij->ij', vector, BASIS)

    def energy(self, P):
        d = self.u - self.QI @ dyad(P)
        return (landau(P @ self.R, self.a1) + d @ self.K @ d / 2
                + self.screening * P[2]**2)

    def gradient_at_stress(self, P, sigma):
        T = np.tensordot(sigma @ self.QI, BASIS, axes=1)
        return self.R @ landau_gradient(P @ self.R, self.a1) - 2 * T @ P

    def gradient(self, P):
        g = self.gradient_at_stress(P, self.stress(P))
        g[2] += 2 * self.screening * P[2]
        return g

    def lowest(self):
        q = dyad(DIRECTIONS) @ self.QI.T
        m = DIRECTIONS @ self.R
        c2 = self.a1 - q @ self.K @ self.u + self.screening * DIRECTIONS[:, 2]**2
        c4 = quartic(m) + np.einsum('na,ab,nb->n', q, self.K, q) / 2
        value, P = search(c2, c4, sextic(m), self.energy, self.gradient, 10)[0]
        return value, (P if P[2] >= 0 else -P)

    def domain_floor(self, P_start):
        """Lower and upper bounds on the best mixture at fixed mean strain."""
        m = DIRECTIONS @ self.R
        q_rays = dyad(DIRECTIONS) @ self.QI.T
        c4, c6 = quartic(m), sextic(m)
        states, w = np.array([P_start]), np.array([1.0])
        lower, upper = -np.inf, np.inf
        for _ in range(40):
            L = landau(states @ self.R, self.a1)
            q = dyad(states) @ self.QI.T

            def mixture(w):
                d = self.u - w @ q
                return 100 * (w @ L + d @ self.K @ d / 2)

            def slope(w):
                return 100 * (L - q @ self.K @ (self.u - w @ q))

            if len(w) > 1:
                fit = minimize(mixture, w, jac=slope, method='SLSQP',
                               bounds=[(0, 1)] * len(w),
                               constraints={'type': 'eq',
                                            'fun': lambda w: w.sum() - 1,
                                            'jac': lambda w: np.ones(len(w))},
                               options={'ftol': 1e-13, 'maxiter': 300})
                w = np.clip(fit.x, 0, None)
                w /= w.sum()
            upper = min(upper, mixture(w) / 100)
            sigma = self.K @ (self.u - w @ q)
            found = search(
                self.a1 - q_rays @ sigma, c4, c6,
                lambda P: landau(P @ self.R, self.a1) - sigma @ self.QI @ dyad(P),
                lambda P: self.gradient_at_stress(P, sigma), 4)
            bound = (found[0][0] + sigma @ self.u
                     - sigma @ self.S_block @ sigma / 2)
            lower = max(lower, bound)
            if upper - lower < 1e-6:
                break
            keep = w > 1e-8
            states = np.vstack([states[keep]] + [P for _, P in found])
            w = np.concatenate([w[keep], np.zeros(len(found))])
            w /= w.sum()
        return lower, upper


def frame(normal, in_plane):
    n = np.array(normal, float) / np.linalg.norm(normal)
    e1 = np.array(in_plane, float) / np.linalg.norm(in_plane)
    return np.array([e1, np.cross(n, e1), n])


# Separate definition of the energy, written out in crystal axes
DET = (S11 - S12) * (S11 + 2 * S12)
C11, C12, C44 = (S11 + S12) / DET, -S12 / DET, 1 / S44


def direct_energy(v, R, u):
    """v: crystal polarization (3), ten times film strains 33, 23, 13 (3)."""
    x, y, z = v[:3]
    e33, e23, e13 = v[3:] / 10
    e = np.array([[u[0], u[2], e13], [u[2], u[1], e23], [e13, e23, e33]])
    e = R.T @ e @ R
    a = e[0, 0] - Q11*x*x - Q12*(y*y + z*z)
    b = e[1, 1] - Q11*y*y - Q12*(x*x + z*z)
    c = e[2, 2] - Q11*z*z - Q12*(x*x + y*y)
    f, g, h = 2*e[1, 2] - Q44*y*z, 2*e[0, 2] - Q44*x*z, 2*e[0, 1] - Q44*x*y
    X, Y, Z = x*x, y*y, z*z
    bulk = (A1*(X + Y + Z) + A11*(X*X + Y*Y + Z*Z) + A12*(X*Y + Y*Z + Z*X)
            + A111*(X**3 + Y**3 + Z**3) + A123*X*Y*Z
            + A112*(X*X*(Y + Z) + Y*Y*(X + Z) + Z*Z*(X + Y)))
    return (bulk + C11*(a*a + b*b + c*c)/2 + C12*(a*b + b*c + c*a)
            + C44*(f*f + g*g + h*h)/2)


rng = np.random.default_rng(7)

# Rotation of property tensors against full index-by-index rotation
R = Rotation.from_euler('zyx', [0.4, 1.1, -0.7]).as_matrix()
N = rotation6(R)
for matrix in (S_CRYSTAL, Q_CRYSTAL):
    rank4 = np.einsum('ab,aij,bkl->ijkl', matrix, BASIS, BASIS)
    for _ in range(4):
        rank4 = np.tensordot(R, rank4, axes=(1, 3))
    back = np.einsum('aij,ijkl,bkl->ab', BASIS, rank4, BASIS)
    assert np.allclose(back, N @ matrix @ N.T, atol=1e-13)
rank6 = np.zeros((3,) * 6)
for i in range(3):
    rank6[(i,) * 6] = A111
    for j in range(3):
        if i != j:
            rank6[i, i, i, i, j, j] = A112
rank6[0, 0, 1, 1, 2, 2] = A123
for _ in range(6):
    rank6 = np.tensordot(R, rank6, axes=(1, 5))
P = rng.normal(size=3)
contracted = rank6
for _ in range(6):
    contracted = contracted @ P
assert np.isclose(contracted, sextic(P @ R), rtol=1e-10)

# Elimination, zero traction and gradient for unequal strains with shear
u_tensor = np.array([0.006, -0.004, 0.003])
film = Film(R, u_tensor * [1, 1, np.sqrt(2)])
assert np.allclose(film.K, np.linalg.inv(film.S_block), rtol=1e-9)
assert np.allclose(film.stress_P, -film.K @ film.QI, atol=1e-9)
for _ in range(5):
    P = rng.normal(size=3) * 0.5
    e = film.full_strain(P)
    v = np.concatenate([P @ R, 10 * np.array([e[2, 2], e[1, 2], e[0, 2]])])
    assert abs(direct_energy(v, R, u_tensor) - film.energy(P)) < 1e-11
    for k in range(3, 6):
        step = np.eye(6)[k] * 1e-2
        traction = (direct_energy(v + step, R, u_tensor)
                    - direct_energy(v - step, R, u_tensor)) / 2e-2
        assert abs(traction) < 1e-9
    numeric = [(film.energy(P + s) - film.energy(P - s)) / 2e-5
               for s in np.eye(3) * 1e-5]
    assert np.allclose(numeric, film.gradient(P), atol=1e-7)

FRAMES = {'(001)': frame([0, 0, 1], [1, 0, 0]),
          '(110)': frame([1, 1, 0], [0, 0, 1]),
          '(111)': frame([1, 1, 1], [1, -1, 0]),
          '(321)': frame([3, 2, 1], [1, -1, -1])}
U = [MISFIT, MISFIT, 0.0]

# Closed limits for polarization along the normal
s = S11 + S12
M111 = 6*C44*(C11 + 2*C12) / (C11 + 2*C12 + 4*C44)
Qt = (Q11 + 2*Q12)/3 - Q44/6
for p in (0.0, 0.3, 0.8):
    P = np.array([0, 0, p])
    known = (MISFIT**2/s + (A1 - 2*Q12*MISFIT/s)*p**2
             + (A11 + Q12**2/s)*p**4 + A111*p**6)
    assert abs(Film(FRAMES['(001)'], U).energy(P) - known) < 1e-12
    known = (A1*p**2 + (A11 + A12)/3*p**4 + (3*A111 + 6*A112 + A123)/27*p**6
             + M111*(MISFIT - Qt*p**2)**2)
    assert abs(Film(FRAMES['(111)'], U).energy(P) - known) < 1e-12

# Stress-free bulk, tetragonal state, and check that it is the lowest bulk state
p2 = (-A11 + np.sqrt(A11**2 - 3*A1*A111)) / (3*A111)
bulk_energy = A1*p2 + A11*p2**2 + A111*p2**3
bulk_search = min(minimize(lambda p: landau(p, A1), rng.normal(size=3)*0.5).fun
                  for _ in range(20))
assert abs(bulk_search - bulk_energy) < 1e-8

screen = SCREENING_LENGTH / (2 * epsilon_0 * THICKNESS) * 1e-9
results = {}
for name, R in FRAMES.items():
    film = Film(R, U)
    value, P = film.lowest()
    assert np.linalg.norm(film.gradient(P)) < 1e-6
    hessian = np.array([(film.gradient(P + h) - film.gradient(P - h)) / 2e-5
                        for h in np.eye(3) * 1e-5])
    assert np.linalg.eigvalsh((hessian + hessian.T) / 2)[0] > 0
    direct = min(minimize(direct_energy,
                          np.concatenate([rng.normal(size=3)*0.5, np.zeros(3)]),
                          args=(R, U), method='BFGS').fun for _ in range(24))
    assert abs(direct - value) < 1e-7, (name, direct, value)
    turned = Rotation.from_rotvec([0, 0, 0.7]).as_matrix() @ R
    assert abs(Film(turned, U).lowest()[0] - value) < 1e-8
    clamped = Film(R, U + [0.0, 0.0], fixed=IN_PLANE + [3, 4]).lowest()[0]
    lower, upper = film.domain_floor(P)
    assert -1e-8 < upper - lower < 1e-4, (name, lower, upper)
    assert value > lower - 1e-8
    results[name] = dict(film=film, F=value, P=P, clamped=clamped, floor=lower,
                         screened=Film(R, U, screening=screen).lowest()[1],
                         hot=Film(R, U, a1=alpha1(HOT)).lowest()[1])
# On (001) the bulk variants can match this misfit on average without stress
assert abs(results['(001)']['floor'] - bulk_energy) < 1e-4


def tilt(P):
    size = np.linalg.norm(P)
    return np.degrees(np.arccos(min(1.0, abs(P[2]) / size))) if size > 1e-6 else 0.0


poisson = -S12 / S11
critical = brentq(lambda h: h - BURGERS*np.log(np.e*h/BURGERS)
                  / (8*np.pi*(1 + poisson)*abs(MISFIT)), BURGERS, 1e-5)

print(f"T = {TEMPERATURE:.0f} K, T0 = {CURIE_T:.0f} K, misfit = {100*MISFIT:.2f} %")
print(f"a1 slope = {CURIE_SLOPE*1e9:.2e} J m/(C^2 K); a1 = {A1*1e9:.3e} J m/C^2")
print(f"a11, a12 = {A11*1e9:.2e}, {A12*1e9:.2e} J m^5/C^4")
print(f"a111, a112, a123 = {A111*1e9:.2e}, {A112*1e9:.2e}, {A123*1e9:.2e} J m^9/C^6")
print(f"s11, s12, s44 = {S11*1e3:.1f}, {S12*1e3:.1f}, {S44*1e3:.1f} 1/TPa")
print(f"Q11, Q12, Q44 = {Q11:.3f}, {Q12:.3f}, {Q44:.3f} m^4/C^2")
print(f"C11, C12, C44 = {C11:.1f}, {C12:.1f}, {C44:.1f} GPa")
print(f"bulk: P = {100*np.sqrt(p2):.2f} uC/cm2, energy = {1e3*bulk_energy:.2f} MJ/m3")
print(f"(111) biaxial modulus = {M111:.1f} GPa; (001): {1/s:.1f} GPa")
example = results['(321)']['film']
print("(321) film axes (rows, crystal components, no unit):")
for row in example.R:
    print("  " + " ".join(f"{x:8.4f}" for x in row))
print("(321) S_II (1/TPa) | K (GPa), order 11, 22, sqrt2*12:")
for a, b in zip(example.S_block * 1e3, example.K):
    print("  " + " ".join(f"{x:7.3f}" for x in a) + " | "
          + " ".join(f"{x:8.2f}" for x in b))
print("Lowest uniform state: crystal Px Py Pz, |P|, Pn (uC/cm2), tilt (deg)")
for name, r in results.items():
    c = 100 * r['P'] @ r['film'].R + 0.0
    print(f"  {name} {c[0]:7.2f} {c[1]:7.2f} {c[2]:7.2f} "
          f"{100*np.linalg.norm(r['P']):7.2f} {100*r['P'][2]:7.2f} {tilt(r['P']):6.2f}")
print("Energy (MJ/m3); stress 11, 22, 12 (GPa)")
for name, r in results.items():
    t = r['film'].stress(r['P']) / [1, 1, np.sqrt(2)]
    print(f"  {name} {1e3*r['F']:8.2f}; {t[0]:7.3f} {t[1]:7.3f} {t[2]:7.3f}")
print("Strain 33, 23, 13, largest principal magnitude (%)")
for name, r in results.items():
    e = 100 * r['film'].full_strain(r['P'])
    print(f"  {name} {e[2,2]:7.3f} {e[1,2]:7.3f} {e[0,2]:7.3f} "
          f"{np.max(np.abs(np.linalg.eigvalsh(e))):7.3f}")
print("Energy error from clamped shears; domain floor; largest gain, ideal electrodes (MJ/m3)")
for name, r in results.items():
    print(f"  {name} {1e3*(r['clamped']-r['F']):7.2f} {1e3*r['floor']:8.1f} "
          f"{1e3*(r['F']-r['floor']):7.1f}")
print(f"Film {THICKNESS*1e9:.0f} nm, total screening length {SCREENING_LENGTH*1e9:.3f} nm")
print(f"Screening term = {screen*1e9:.3e} J m/C^2 times Pn^2")
print("Screened |P|, Pn (uC/cm2), tilt (deg), field (MV/cm)")
for name, r in results.items():
    p = r['screened']
    field = SCREENING_LENGTH * abs(p[2]) / (epsilon_0 * THICKNESS) / 1e8
    print(f"  {name} {100*np.linalg.norm(p):7.2f} {100*abs(p[2]):7.2f} "
          f"{tilt(p):6.2f} {field:6.2f}")
print(f"At {HOT:.0f} K, same misfit, ideal electrodes: |P|, Pn (uC/cm2), tilt (deg)")
for name, r in results.items():
    p = r['hot']
    print(f"  {name} {100*np.linalg.norm(p):7.2f} {100*abs(p[2]):7.2f} {tilt(p):6.2f}")
print(f"Dislocation thickness, isotropic estimate for unpolarized film = {critical*1e9:.1f} nm (Burgers {BURGERS*1e9:.1f} nm, "
      f"Poisson {poisson:.3f})")
print("success")
```

It prints:

```
T = 300 K, T0 = 750 K, misfit = -0.50 %
a1 slope = 3.80e+05 J m/(C^2 K); a1 = -1.710e+08 J m/C^2
a11, a12 = -7.00e+07, 7.50e+08 J m^5/C^4
a111, a112, a123 = 2.60e+08, 6.00e+08, -3.00e+09 J m^9/C^6
s11, s12, s44 = 8.0, -2.5, 9.0 1/TPa
Q11, Q12, Q44 = 0.090, -0.025, 0.070 m^4/C^2
C11, C12, C44 = 174.6, 79.4, 111.1 GPa
bulk: P = 75.27 uC/cm2, energy = -72.07 MJ/m3
(111) biaxial modulus = 285.7 GPa; (001): 181.8 GPa
(321) film axes (rows, crystal components, no unit):
    0.5774  -0.5774  -0.5774
   -0.1543   0.6172  -0.7715
    0.8018   0.5345   0.2673
(321) S_II (1/TPa) | K (GPa), order 11, 22, sqrt2*12:
    4.000  -0.500  -0.000 |   253.26    26.04    -3.31
   -0.500   5.000   1.080 |    26.04   208.32   -26.47
    0.000   1.080   8.500 |    -3.31   -26.47   121.01
Lowest uniform state: crystal Px Py Pz, |P|, Pn (uC/cm2), tilt (deg)
  (001)    0.00    0.00   68.83   68.83   68.83   0.00
  (110)   62.88   11.42   -0.00   63.91   52.54  34.71
  (111)   33.11   33.11   33.11   57.35   57.35   0.00
  (321)   69.05    5.41    5.40   69.47   59.69  30.76
Energy (MJ/m3); stress 11, 22, 12 (GPa)
  (001)   -60.56;   1.245   1.245  -0.000
  (110)   -34.23;  -0.395  -3.350   0.000
  (111)   -21.11;  -1.585  -1.585  -0.000
  (321)   -51.63;  -2.352   0.708   0.493
Strain 33, 23, 13, largest principal magnitude (%)
  (001)   3.642   0.000   0.000   3.642
  (110)   1.510   2.199  -0.000   2.922
  (111)   1.365   0.000   0.000   1.365
  (321)   2.437  -0.826   2.373   3.879
Energy error from clamped shears; domain floor; largest gain, ideal electrodes (MJ/m3)
  (001)    0.00    -72.1    11.5
  (110)   11.86    -40.8     6.6
  (111)    0.00    -36.2    15.1
  (321)   27.28    -55.9     4.3
Film 10 nm, total screening length 0.020 nm
Screening term = 1.129e+08 J m/C^2 times Pn^2
Screened |P|, Pn (uC/cm2), tilt (deg), field (MV/cm)
  (001)   55.91   55.91   0.00   1.26
  (110)   54.26   38.49  44.82   0.87
  (111)   41.41   23.04  56.20   0.52
  (321)   60.16   46.86  38.83   1.06
At 400 K, same misfit, ideal electrodes: |P|, Pn (uC/cm2), tilt (deg)
  (001)   65.24   65.24   0.00
  (110)   59.13   48.96  34.12
  (111)   50.92   50.92   0.00
  (321)   65.47   56.39  30.54
Dislocation thickness, isotropic estimate for unpolarized film = 10.3 nm (Burgers 0.4 nm, Poisson 0.312)
success
```
